# Dielectric relaxation time and the time-step limit in device simulation

**Problem**

A uniform n-type semiconductor has conductivity \(\sigma=1\) S/cm and static dielectric constant \(\varepsilon_r=10\). Its electrons have mobility \(\mu=10\) cm²/Vs at \(T=300\) K. A simulator advances the electron density in steps \(\Delta t\) and obtains the electric field from Gauss's law.

(a) Derive the time in which a small, long-wave charge disturbance decays, and evaluate it.

(b) Find the largest stable step of the forward Euler method, including diffusion on a mesh of cell width \(h\).

(c) Suppose that transport is treated implicitly but the field is still computed from the old density. Does the limit disappear? What changes if field and density are solved together at the new time?

(d) Which region sets the limit if the conductivity varies in space?

**Solution**

**(a) The relaxation time**

Consider one dimension, fixed donors of density \(n_0\), and an equilibrium state with electron density \(n_0\) and zero field. Let \(q>0\) be the elementary charge. Electrons drift against the field, so their particle flux is

\[
F=-\mu nE-D\frac{\partial n}{\partial x},\qquad D=\frac{\mu k_BT}{q}.
\]

The second relation is the Einstein relation for a nondegenerate gas. Particle conservation and Gauss's law, with \(\varepsilon=\varepsilon_r\varepsilon_0\), read

\[
\frac{\partial n}{\partial t}=-\frac{\partial F}{\partial x}
=\mu\frac{\partial(nE)}{\partial x}+D\frac{\partial^2n}{\partial x^2},
\qquad
\frac{\partial E}{\partial x}=\frac{q(n_0-n)}{\varepsilon}.
\]

Write \(n=n_0+\delta n\). The field is itself of first order, so \(nE\) becomes \(n_0E\) to that order. Gauss's law gives \(\partial E/\partial x=-q\,\delta n/\varepsilon\), and therefore

\[
\frac{\partial\,\delta n}{\partial t}
=-\frac{q\mu n_0}{\varepsilon}\,\delta n+D\frac{\partial^2\delta n}{\partial x^2}.
\]

Since \(\sigma=q\mu n_0\), the first coefficient is \(\sigma/\varepsilon\). For a wavelength so long that diffusion is negligible, \(\delta n\propto e^{-t/\tau}\) with

\[
\tau=\frac{\varepsilon_r\varepsilon_0}{\sigma}.
\]

The minus sign has a direct meaning: excess electrons create a field that drives electrons away from them. With \(1\) S/cm \(=100\) S/m,

\[
\tau=\frac{10\times8.854\times10^{-12}\ \text{F/m}}{100\ \text{S/m}}
=8.85\times10^{-13}\ \text{s}=0.885\ \text{ps},
\]

or about 0.89 ps. At fixed conductivity and permittivity, the mobility does not enter separately. It matters for diffusion.

For a disturbance \(\cos kx\), diffusion adds \(Dk^2\) to the decay rate:

\[
\frac1\tau+Dk^2=\frac{1+\lambda_D^2k^2}{\tau},\qquad \lambda_D=\sqrt{D\tau}.
\]

Here \(D=0.2585\) cm²/s \(=25.85\) nm²/ps, so the Debye length is \(\lambda_D=\sqrt{25.85\times0.8854}\) nm \(=4.78\) nm. "Long wave" thus means \(k\lambda_D\ll1\).

This rate was tested by integrating the nonlinear equations in a bar of 50 cells with blocking, field-free ends. The initial disturbance was 0.1% of \(n_0\), in the longest cosine mode, \(k=\pi/L\). The decay rate was 1.1304 ps⁻¹ for \(L=500\) nm and 1.2314 ps⁻¹ for \(L=50\) nm. The formula gives \(1.1294+0.0010\) and \(1.1294+0.1021\) ps⁻¹, in agreement to within one unit of the last digit.

**(b) Forward Euler**

On a uniform mesh the second derivative of \(\cos kx\) is replaced by

\[
\frac{\cos k(x+h)-2\cos kx+\cos k(x-h)}{h^2}
=\frac{2\cos kh-2}{h^2}\cos kx=-K\cos kx,
\]

\[
K=\frac{4}{h^2}\sin^2\frac{kh}{2}.
\]

Forward Euler evaluates the whole right-hand side at the old time. Each mode is therefore multiplied per step by

\[
g=1-\Delta t\left(\frac1\tau+DK\right).
\]

Decay requires \(-1<g<1\). The upper inequality holds for every positive step, because the bracket is positive. The lower one gives \(\Delta t(1/\tau+DK)<2\). The fastest mode is the most restrictive, and \(K\le4/h^2\), so a sufficient condition for all modes is

\[
\boxed{\Delta t<\frac{2}{1/\tau+4D/h^2}}
\]

On a coarse mesh, \(h\gg2\lambda_D\), this tends to \(2\tau=1.77\) ps. On a fine mesh, \(h\ll2\lambda_D\), it tends to the diffusion limit \(h^2/(2D)\). The two rates are equal at \(h=2\lambda_D=9.57\) nm.

For \(h=10\) nm, \(4D/h^2=4\times25.85/100=1.0340\) ps⁻¹, and the bound is \(2/(1.1294+1.0340)=0.924\) ps. For \(h=1\) nm the diffusion rate is a hundred times larger and the limit falls to 0.019 ps. On that mesh diffusion, not dielectric relaxation, controls the fully explicit step.

Stability is weaker than a faithful transient. In the long-wave limit \(g=1-\Delta t/\tau\). For \(\tau<\Delta t<2\tau\) this is negative: the charge changes sign at each step while its magnitude shrinks. The physical decay has no such oscillation, so preserving the sign of long waves requires \(\Delta t<\tau\). Keeping \(g>0\) for every mode on the mesh requires \(\Delta t<1/(1/\tau+4D/h^2)\), which is 0.462 ps for \(h=10\) nm.

**(c) Old field, implicit transport**

Now let the new density appear in the flux while the field comes from the old density. The drift term contains \(n^{m+1}E^m\), where \(m\) counts steps. To first order this is \(n_0E^m\), since \(E^m\) is already small. Making the density in the drift term implicit therefore does not make the restoring force implicit:

\[
\frac{\delta n^{m+1}-\delta n^m}{\Delta t}
=-\frac{\delta n^m}{\tau}-DK\,\delta n^{m+1}.
\]

Collecting new values on the left gives \((1+\Delta t\,DK)\,\delta n^{m+1}=(1-\Delta t/\tau)\,\delta n^m\), or

\[
g=\frac{1-\Delta t/\tau}{1+\Delta t\,DK}.
\]

Again \(g<1\) for every positive step. The condition \(g>-1\) becomes

\[
1-\frac{\Delta t}{\tau}>-1-\Delta t\,DK
\quad\Longrightarrow\quad
\Delta t\left(\frac1\tau-DK\right)<2.
\]

Diffusion now helps, and the smallest nonzero \(K\) is the dangerous one. In a bar with blocking ends and fixed total charge, \(K_{\min}\simeq(\pi/L)^2\) when \(h\ll L\). If \(\lambda_D^2K_{\min}<1\),

\[
\boxed{\Delta t<\frac{2\tau}{1-\lambda_D^2K_{\min}}}
\]

The limit survives in a long device. For \(L=500\) nm, \(\lambda_D^2K_{\min}=(\pi\times4.78/500)^2=0.0009\), and the limit is 1.772 ps. For \(L=50\) nm the same quantity is 0.090 and the limit is 1.95 ps. If \(L<\pi\lambda_D\), about 15 nm here, this linear analysis gives no upper limit, because diffusion smooths even the longest mode faster than the field acts.

The size of the instability can be followed in the 500 nm bar with \(h=10\) nm. Ten steps of \(1.9\tau\) reduce the disturbance to 0.343 of its initial value, whereas ten steps of \(2.1\tau\) enlarge it to 2.54 times that value. A single step of 10 ps is \(11.3\tau\) and multiplies it by \(-10.2\).

If the field is instead computed from the new density, in one coupled solution, the restoring term also moves to the new time:

\[
\frac{\delta n^{m+1}-\delta n^m}{\Delta t}
=-\left(\frac1\tau+DK\right)\delta n^{m+1},
\qquad
g=\frac{1}{1+\Delta t(1/\tau+DK)}.
\]

This lies between 0 and 1 for every positive step, so the linear stability limit is gone. A step of \(100\tau\) in the 500 nm bar leaves a fraction 0.0099 of the disturbance. The true fraction is of order \(e^{-100}\). The charge is removed safely, but the picosecond transient is not resolved.

Resolving it has a price. With the old-field scheme, ten steps of \(0.1\tau\) leave 0.348 of the disturbance where the true value is 0.368, an error of −5% relative to the true value. A transient of 1 μs needs about \(5.6\times10^5\) steps at \(2\tau\) and \(1.1\times10^7\) at \(0.1\tau\). If only the slow response matters, the coupled implicit step is a suitable choice, with \(\Delta t\) set by the accuracy required of that response.

**(d) Nonuniform conductivity**

Neglect diffusion and let the donor density vary, with zero field in equilibrium. To first order \(J=\sigma(x)E\). Charge conservation, \(\partial\rho/\partial t=-\partial J/\partial x\), combined with \(\rho=\varepsilon\,\partial E/\partial x\) for constant \(\varepsilon\), gives

\[
\frac{\partial}{\partial x}\left(\varepsilon\frac{\partial E}{\partial t}+J\right)=0.
\]

The bracket is the same everywhere. It vanishes at a blocking, field-free end, so it vanishes throughout:

\[
\frac{\partial E}{\partial t}=-\frac{\sigma(x)}{\varepsilon}E.
\]

Each position relaxes at its own rate, and the explicit limit is \(2\varepsilon/\sigma_{\max}\). A bar with one half at 1 S/cm and the other at 0.01 S/cm was tested without diffusion. Its limit was 1.771 ps, the value for the conductive half alone. Without diffusion, even a small highly conductive region restricts the step for the whole device, provided the mesh resolves it. With diffusion and the old-field scheme of part (c), a region only a few Debye lengths wide can restrict it much less, because carriers spread out of the region and diffusion damps the disturbance.

**Relation to a real channel**

The parameters are rough typical values for an indium-based amorphous oxide transistor channel at a moderate electron density. They imply \(n_0=\sigma/(q\mu)=6.2\times10^{17}\) cm⁻³. A less conductive state has a proportionally longer \(\tau\) at fixed permittivity. A gate can also make the interface much denser: in a classical estimate with an effective mass of 0.34 electron masses, 10 V above flat band across 100 nm of SiO₂ gives about \(1.3\times10^{19}\) cm⁻³ there, a degenerate gas whose local \(\varepsilon/\sigma\) is about 0.04 ps at the same mobility. Conductivity also depends on temperature: with a rough activation energy of 30 meV, heating from 300 to 350 K shortens \(\tau\) to 0.75 ps.

The channel of a transistor is not an isolated bulk, because a gate lies close to it. Let a film of thickness \(d\) lie at distance \(t_i\) from a gate, across an insulator of permittivity \(\varepsilon_i\). For lateral waves much longer than \(d\) and \(t_i\), its charge per area is \(\rho_s=C\phi\), where \(C=\varepsilon_i/t_i\) and \(\phi\) is the film potential relative to the gate, measured from its equilibrium value. With diffusion neglected, the lateral current per width is \(-\sigma d\,\partial\phi/\partial x\). Conservation then gives

\[
\frac{\partial\rho_s}{\partial t}=\frac{\sigma d}{C}\frac{\partial^2\rho_s}{\partial x^2}.
\]

The decay rate is \(\sigma dk^2/C\), which is \((\varepsilon/\varepsilon_i)\,d\,t_i\,k^2\) times \(1/\tau\). For long channels this factor is small, so lateral charging is much slower than \(\tau\). Diffusion puts the capacitance \((\varepsilon/\lambda_D)\tanh(d/\lambda_D)\) of the screening layer in series with \(C\). This raises the rate by about 2% for 100 nm of SiO₂, but roughly doubles it for a 10 nm insulator with \(\varepsilon_i=20\varepsilon_0\). For the old-field scheme, \(2\tau\) is then only a first estimate: diffusion across a film a few Debye lengths thick can raise the limit, while a gate-induced accumulation layer lowers it (across a 30 nm film with nondegenerate statistics, from about 1.3 times \(2\tau\) at flat band to about 0.6 times \(2\tau\) at 10 V over 100 nm of SiO₂), and its actual value follows from the modes of the full gated structure.

Several other omissions have small effects for these numbers:

- Carrier inertia replaces Ohm's law by \(\tau_m\,\partial J/\partial t+J=\sigma E\). With a rough effective mass of 0.34 electron masses, \(\tau_m=1.9\) fs, and the long-wave decay rate rises by 0.2%. This is only an order-of-magnitude estimate, because the implied mean free path of about 0.4 nm is too short for a picture of free flight between collisions to be reliable.
- Degeneracy raises \(D\) by about 4% for the same mass at the density \(n_0\) used here (at \(1.3\times10^{19}\) cm⁻³ the factor is about 1.9 and the effect is no longer small). This changes \(\lambda_D\) by about 2% but leaves \(\tau\) unchanged at fixed \(\sigma\).
- A signal crosses a 5 μm channel in about 0.05 ps, or 6% of \(\tau\). This does not correct \(\tau\) itself: the longitudinal charge mode of part (a) is curl-free and decays at \(1/\tau\) in the full Maxwell equations at any length. Retardation can matter only for the non-longitudinal fields of the gated structure.
- With central differences, a drift field of 0.02 MV/cm leaves the explicit limit for \(h=10\) nm at 0.924 ps. The Scharfetter–Gummel flux, common in device simulators, adds numerical diffusion and lowers it to 0.903 ps.

Traps need separate care. Let \(f\) and \(s\) be the disturbances of the free and trapped densities, with capture rate \(c\) and release rate \(r\). For long waves,

\[
\dot f=-\frac{f+s}{\tau}-cf+rs,\qquad \dot s=cf-rs.
\]

Adding the equations gives \(\dot f+\dot s=-(f+s)/\tau\): exchange with traps does not alter the decay of the total charge when \(\sigma\) is the free-carrier conductivity. If \(f+s=0\), then \(\dot s=-(c+r)s\). This second mode requires \(\Delta t<2/(c+r)\) when trapping is advanced explicitly, which is the stricter condition if \(c+r>1/\tau\).

The numerical output below lists the values for the other meshes and step sizes.

## Calculated quantities

```
conductivity = 1.0 S/cm
dielectric constant = 10.0
vacuum permittivity = 8.8542e-12 F/m
permittivity = 8.8542e-11 F/m
dielectric relaxation time = 0.8854 ps
sign-preserving long-wave step limit = 0.885 ps
long-wave stability limit 2 tau = 1.771 ps
mobility = 10.0 cm2/Vs; temperature = 300 K
carrier density = 6.242e+17 cm^-3
diffusivity = 0.2585 cm2/s
Debye length = 4.78 nm
cell width for equal rates = 9.57 nm
measured decay rate, 500 nm bar = 1.1304 1/ps
measured decay rate, 50 nm bar = 1.2314 1/ps
pure dielectric rate 1/tau = 1.1294 1/ps
explicit limit, cell 1 nm = 0.0192 ps
explicit limit, cell 5 nm = 0.3801 ps
explicit limit, cell 10 nm = 0.9249 ps
explicit limit, cell 50 nm = 1.7083 ps
lagged-field limit, 500 nm bar = 1.7724 ps
lagged-field limit, 50 nm bar = 1.9467 ps
12.5 nm bar, lagged growth factor at 100 tau = 0.680
two-region bar (conductivity 1 and 0.01 S/cm) limit = 1.7708 ps
lagged, 10 steps of 0.1 tau: amplitude ratio = 0.3484
lagged, 10 steps of 0.5 tau: amplitude ratio = 0.0010
lagged, 10 steps of 1.9 tau: amplitude ratio = 0.3427
lagged, 10 steps of 2.1 tau: amplitude ratio = 2.5449
true amplitude ratio after one tau = 0.3675
error of ten steps of 0.1 tau = -5.22 %
lagged factor for one 10 ps step = -10.19
coupled implicit factor for 100 tau = 0.00989
steps for 1 microsecond at 2 tau = 5.647e+05
steps for 1 microsecond at 0.1 tau = 1.129e+07
momentum relaxation time = 1.93 fs
decay-rate change from inertia = 0.22 %
band density of states = 4.975e+18 cm^-3
degeneracy factor on diffusivity = 1.044
signal transit over 5 um = 0.053 ps
drift field = 0.02 MV/cm
drift rate / dielectric rate, 10 nm cell = 0.177
explicit limit with drift, 10 nm cell = 0.9244 ps
relaxation time at 350 K, activation 30 meV = 0.750 ps
hbar/tau = 0.743 meV
hbar/tau divided by 40 meV phonon energy = 0.0186
trap test: capture 5/tau, release 2/tau, decay rates = 1.000/tau and 7.000/tau
```
